# Vibrational excitation of a Si-H bond by a short-lived resonance: a numerical check

```python
# Result under test: a Si-H stretch (quantum w, ground state) feels a constant extra
# force F while a carrier sits in a resonance of width G (lifetime hbar/G, exponential).
# With S = relaxation energy / w and x = w/G, the chance of n quanta per capture is
#   P_n = (4S)^n (1/2)_n / |(1+i/x)_n|^2 * 2F2(n+1, n+1/2; n+1+i/x, n+1-i/x; -4S).
# Independent road: diagonalization of both Hamiltonians on a position grid.
# Units in the program: eV, nm, fs, K.
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

hbar = const.hbar / const.e * 1e15                      # eV fs
kB = const.k / const.e                                  # eV/K
mass_H, mass_Si = 1.008, 28.085                         # atomic mass units
mu = mass_H * mass_Si / (mass_H + mass_Si)
h2m = const.hbar**2 / (mu * const.atomic_mass) / const.e * 1e18   # hbar^2/mu, eV nm^2

quantum, width, force = 0.26, 0.65, 20.0                # eV, eV, eV/nm
depth, temperature, softening = 3.0, 400.0, 0.8         # eV, K, frequency ratio
stiffness = quantum**2 / h2m                            # eV/nm^2
length = math.sqrt(h2m / quantum)                       # oscillator length, nm


def huang_rhys(f):
    return (f * length / math.sqrt(2) / quantum)**2


def closed_form(n, S, x):
    c = mp.mpc(1, 1 / mp.mpf(x))
    front = (4 * mp.mpf(S))**n * mp.rf(mp.mpf(1) / 2, n) / abs(mp.rf(c, n))**2
    f = mp.hyper([n + 1, n + mp.mpf(1) / 2], [n + c, n + mp.conj(c)], -4 * mp.mpf(S))
    return float(mp.re(front * f))


def lifetime_average(function, S, x):
    g = lambda s: math.exp(-s) * function(4 * S * math.sin(x * s / 2)**2)
    return quad(g, 0, 60, epsabs=0, epsrel=1e-10, limit=1000)[0]


def short_law(n, S, x):
    return math.factorial(2 * n) / math.factorial(n) * (S * x * x)**n


def make_grid(right):
    return np.arange(-0.12, right, 0.002)               # bond stretch, nm


def levels(q, potential):
    i = np.arange(len(q))
    d = i[:, None] - i[None, :]
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    kin = np.where(d == 0, np.pi**2 / 3, 2 * sign / np.where(d == 0, 1, d)**2)
    dq = q[1] - q[0]
    return np.linalg.eigh(h2m / (2 * dq**2) * kin + np.diag(potential))


def capture(q, neutral, resonant, gamma, start=0):
    """Final-level probabilities, neutral levels, path weights, resonant levels."""
    e0, v0 = levels(q, neutral)
    e1, v1 = levels(q, resonant)
    overlap = v0.T @ v1
    path = overlap * overlap[start]
    kernel = 1 / (1 + ((e1[:, None] - e1[None, :]) / gamma)**2)
    return ((path @ kernel) * path).sum(axis=1), e0, path, e1


S, x = huang_rhys(force), quantum / width
q = make_grid(0.43)
harmonic = 0.5 * stiffness * q**2
P_grid, E0, path, E1 = capture(q, harmonic, harmonic - force * q, width)
N_show = 7
P = np.array([closed_form(n, S, x) for n in range(41)])

# closed form against grid, for the example and for a stronger, longer resonance
assert np.allclose(P_grid[:N_show], P[:N_show], rtol=1e-6, atol=0)
force_b, width_b = 35.0, 0.13
S_b, x_b = huang_rhys(force_b), quantum / width_b
P_b, _, path_b, _ = capture(q, harmonic, harmonic - force_b * q, width_b)
for n in range(N_show):
    assert math.isclose(P_b[n], closed_form(n, S_b, x_b), rel_tol=1e-6)

# closed form against direct quadrature; moments of the coherent-state intensity
for s_, x_ in ((S, x), (S_b, x_b)):
    for n in range(N_show):
        direct = lifetime_average(lambda u: math.exp(-u) * u**n / math.factorial(n), s_, x_)
        assert math.isclose(direct, closed_form(n, s_, x_), rel_tol=1e-7)
    for m in range(1, 6):
        product = math.prod(1 + j * j * x_ * x_ for j in range(1, m + 1))
        moment = (s_ * x_ * x_)**m * math.factorial(2 * m) / product
        assert math.isclose(lifetime_average(lambda u: u**m, s_, x_), moment, rel_tol=1e-7)

# Poisson distribution at one fixed time, from the grid propagation
t_test = 1.7
u_test = 4 * S * math.sin(quantum * t_test / hbar / 2)**2
amp = path @ np.exp(-1j * E1 * t_test / hbar)
for n in range(5):
    poisson = math.exp(-u_test) * u_test**n / math.factorial(n)
    assert math.isclose(abs(amp[n])**2, poisson, rel_tol=1e-6)

# energy integral of the coherent resonance amplitude equals the lifetime average
theta = (np.arange(4000) + 0.5) * np.pi / 4000 - np.pi / 2
energy = E0[0] + width * np.tan(theta)
G = path[:N_show] @ (1 / (energy[None, :] - E1[:, None] + 0.5j * width))
jacobian = width / np.cos(theta)**2 * np.pi / 4000
P_energy = width / (2 * np.pi) * (abs(G)**2 * jacobian).sum(axis=1)
assert np.allclose(P_energy, P[:N_show], rtol=1e-6, atol=0)

# normalization, mean, both lifetime limits, upper bound
mean_quanta = 2 * S * x * x / (1 + x * x)
assert abs(P.sum() - 1) < 1e-10
assert math.isclose((np.arange(41) * P_grid[:41]).sum(), mean_quanta, rel_tol=1e-6)
for n in (1, 2, 3):
    tiny = lifetime_average(lambda u: math.exp(-u) * u**n / math.factorial(n), S, 1e-3)
    assert math.isclose(tiny, short_law(n, S, 1e-3), rel_tol=1e-3)
for n in range(N_show):
    long_limit = float((4 * S_b)**n * mp.rf(0.5, n) / mp.factorial(n)**2
                       * mp.hyp1f1(n + 0.5, n + 1, -4 * S_b))
    assert math.isclose((path_b[n]**2).sum(), long_limit, rel_tol=1e-6)
for n in range(math.ceil(4 * S), 20):
    assert P[n] <= math.exp(-4 * S) * (4 * S)**n / math.factorial(n)
assert short_law(6, S, x) > 10 * P[6]

# neglected effect: Morse bond with the same curvature and the same added force;
# the box must hold the widest bound level, or the wall lifts it above dissociation
a = math.sqrt(stiffness / (2 * depth))
bound_count = math.floor(2 * depth / quantum - 0.5) + 1


def morse_run(right, f):
    g = make_grid(right)
    well = depth * (1 - np.exp(-a * g))**2
    prob, e, _, _ = capture(g, well, well - f * g, width)
    assert (e < depth).sum() == bound_count
    return prob, e, prob[e > depth].sum()


P_morse, E_morse, broken = morse_run(1.5, force)
v = np.arange(6) + 0.5
assert np.allclose(E_morse[:6], quantum * v - (quantum * v)**2 / (4 * depth), atol=1e-6)
assert math.isclose(morse_run(1.2, force)[2], broken, rel_tol=0.02)
P_push, _, broken_push = morse_run(1.5, -force)
bond_energy = depth - E_morse[0]
N_break = math.ceil(bond_energy / quantum)
tail = P[N_break:].sum()
assert math.isclose(P_grid[N_break:41].sum(), tail, rel_tol=1e-3)

# neglected effects: softer resonance well, sharp energy, thermal starting levels
P_soft = capture(q, harmonic, softening**2 * harmonic - force * q, width)[0]
G_sharp = path @ (1 / (E0[0] - E1 + 0.5j * width))
P_sharp = abs(G_sharp)**2 / (abs(G_sharp)**2).sum()
boltz = math.exp(-quantum / (kB * temperature))
hot = np.zeros(41)
for start in range(5):
    weight = (1 - boltz) * boltz**start
    hot += weight * capture(q, harmonic, harmonic - force * q, width, start)[0][:41]

print(f"Vibrational quantum (rough Si-H value): {quantum:.2f} eV")
print(f"Resonance width (rough): {width:.2f} eV")
print(f"Added force on the bond (rough): {force:.1f} eV/nm")
print(f"Reduced mass: {mu:.4f} u")
print(f"Oscillator length: {length:.5f} nm")
print(f"Displacement of the resonance well: {force / stiffness:.5f} nm")
print(f"Relaxation energy: {S * quantum:.4f} eV")
print(f"S: {S:.4f} (no unit)")
print(f"x = quantum/width: {x:.4f} (no unit)")
print(f"Resonance lifetime: {hbar / width:.4f} fs")
print(f"Vibrational period: {2 * np.pi * hbar / quantum:.3f} fs")
print(f"Largest mean number of quanta at any time, 4S: {4 * S:.4f}")
print(f"Mean quanta per capture: {mean_quanta:.5f}")
print(f"Mean energy per capture: {mean_quanta * quantum:.5f} eV")
print("Probabilities per capture (no unit):")
print("n  closed_form  grid  short_lifetime_law")
for n in range(N_show):
    print(f"{n}  {P[n]:.5e}  {P_grid[n]:.5e}  {short_law(n, S, x):.5e}")
print("Neglected effects, probabilities per capture (no unit):")
print("n  Morse_stretch  Morse_compress  softer_well  sharp_energy")
for n in range(N_show):
    print(f"{n}  {P_morse[n]:.3e}  {P_push[n]:.3e}  {P_soft[n]:.3e}  {P_sharp[n]:.3e}")
print(f"Morse well depth (rough): {depth:.2f} eV")
print(f"Number of bound Morse levels: {(E_morse < depth).sum()}")
print(f"Frequency ratio of softer well: {softening:.2f}")
print(f"First Morse level spacing: {E_morse[1] - E_morse[0]:.4f} eV")
print(f"Bond energy from the ground level: {bond_energy:.4f} eV")
print(f"Harmonic quanta needed to reach it: {N_break}")
print(f"Harmonic probability of at least that many: {tail:.3e}")
print(f"Morse dissociation probability, stretching force: {broken:.3e}")
print(f"Morse dissociation probability, compressing force: {broken_push:.3e}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal population of first excited level: {(1 - boltz) * boltz:.3e}")
print(f"Thermal/cold ratio, ending at n = 1: {hot[1] / P[1]:.5f}")
print(f"Thermal/cold ratio, ending at n = 6: {hot[6] / P[6]:.5f}")
print(f"Thermal/cold ratio, ending at n >= {N_break}: {hot[N_break:].sum() / tail:.5f}")
print("OK")
```

It prints:

```
Vibrational quantum (rough Si-H value): 0.26 eV
Resonance width (rough): 0.65 eV
Added force on the bond (rough): 20.0 eV/nm
Reduced mass: 0.9731 u
Oscillator length: 0.01285 nm
Displacement of the resonance well: 0.01271 nm
Relaxation energy: 0.1271 eV
S: 0.4888 (no unit)
x = quantum/width: 0.4000 (no unit)
Resonance lifetime: 1.0126 fs
Vibrational period: 15.906 fs
Largest mean number of quanta at any time, 4S: 1.9553
Mean quanta per capture: 0.13485
Mean energy per capture: 0.03506 eV
Probabilities per capture (no unit):
n  closed_form  grid  short_lifetime_law
0  8.94323e-01  8.94323e-01  1.00000e+00
1  8.36382e-02  8.36382e-02  1.56425e-01
2  1.66605e-02  1.66605e-02  7.34064e-02
3  4.03877e-03  4.03877e-03  5.74130e-02
4  1.01800e-03  1.01800e-03  6.28658e-02
5  2.49267e-04  2.49267e-04  8.85041e-02
6  5.74626e-05  5.74626e-05  1.52287e-01
Neglected effects, probabilities per capture (no unit):
n  Morse_stretch  Morse_compress  softer_well  sharp_energy
0  8.906e-01  8.923e-01  8.852e-01  8.258e-01
1  8.359e-02  8.391e-02  8.379e-02  1.393e-01
2  1.798e-02  1.748e-02  1.912e-02  2.903e-02
3  5.104e-03  4.510e-03  6.863e-03  5.053e-03
4  1.680e-03  1.260e-03  2.790e-03  6.941e-04
5  6.100e-04  3.656e-04  1.219e-03  7.673e-05
6  2.390e-04  1.092e-04  5.522e-04  7.027e-06
Morse well depth (rough): 3.00 eV
Number of bound Morse levels: 23
Frequency ratio of softer well: 0.80
First Morse level spacing: 0.2487 eV
Bond energy from the ground level: 2.8714 eV
Harmonic quanta needed to reach it: 12
Harmonic probability of at least that many: 2.016e-09
Morse dissociation probability, stretching force: 5.884e-07
Morse dissociation probability, compressing force: 2.798e-09
Temperature: 400 K
Thermal population of first excited level: 5.296e-04
Thermal/cold ratio, ending at n = 1: 1.00428
Thermal/cold ratio, ending at n = 6: 1.00772
Thermal/cold ratio, ending at n >= 12: 1.03238
OK
```
